**Zigzag graphene edge states: window, amplitude ratio and neglected effects**

For nearest-neighbour hopping $-t$, a zigzag edge of period $a$ binds a zero-energy state for $2\pi/3<ka<4\pi/3$, with $A_{n+1}=-gA_n$ and $g=2\cos(ka/2)$. Here $k$ is the wave number along the edge, and $A_n$ is the amplitude on the edge sublattice in row $n$. The program builds the Hamiltonian from atomic coordinates and asserts the window by counting near-zero levels of a 100-row ribbon at 60 values of $k$. It also asserts the signed ratio, the decay length, the edge-row weight $1-g^2$, the bulk gap at fixed $k$ and the splitting caused by finite width. Further assertions cover second- and third-neighbour hopping, and a first-order estimate of the mean-field splitting caused by on-site repulsion, which must agree within 10%. At $ka=3\pi/4$ the output shows a ratio of magnitude 0.765 and a decay length of 7.97 angstrom. For a 24-row ribbon at this $k$, repulsion splits the edge levels by 0.41 eV, while finite width splits them by 0.0037 eV.

## Numerical check

```python
"""Zero-energy edge states of zigzag-edged graphene.

Result under test: with nearest-neighbour hopping -t, a half-plane of graphene
with a zigzag edge of period a has a normalizable zero-energy state only for
2 pi/3 < ka < 4 pi/3 (0 <= ka < 2 pi). It lives on the edge sublattice A, and
its amplitudes obey A[n+1] = -g A[n], with g = 2 cos(ka/2).

Symbols: k wave number along the edge; n row index (0 at the edge);
A[n], B[n] amplitudes on the two sublattices; t, t2, t3 hoppings to first,
second and third neighbours (each enters the Hamiltonian with a minus sign);
U on-site repulsion. Energies in eV, lengths in angstrom.
The Hamiltonian is built from atomic coordinates by a distance search.
Thick ribbons stand in for the half-plane where edge overlap is negligible.
"""
import numpy as np
from scipy.constants import k as boltzmann, e as charge

a = 2.46
t, t2, t3, U = 2.7, 0.1, 0.2, 3.0      # rough typical graphene values
temperature = 378.0                    # K, rough working value for a wire
ka0 = 0.75 * np.pi
rows_example = 24
bond = a / np.sqrt(3)


def coordinates(rows):
    """Atoms in the order A0, B0, A1, B1, ...; y grows away from the edge."""
    n = np.arange(rows)
    x = np.empty(2 * rows)
    y = np.empty(2 * rows)
    x[0::2], y[0::2] = (n * a / 2) % a, 1.5 * bond * n
    x[1::2], y[1::2] = ((n + 1) * a / 2) % a, 1.5 * bond * n + 0.5 * bond
    return x, y


def hamiltonian(ka, rows, hoppings=(t,)):
    """Bloch Hamiltonian, phases taken at the true atomic positions."""
    x, y = coordinates(rows)
    dx = x[None, :] - x[:, None]
    dy = y[None, :] - y[:, None]
    H = np.zeros((2 * rows, 2 * rows), complex)
    for image in range(-2, 3):
        shift = dx + image * a
        distance = np.hypot(shift, dy)
        phase = np.exp(1j * ka / a * shift)
        for hop, shell in zip(hoppings, (bond, a, 2 * bond)):
            H -= hop * (np.abs(distance - shell) < 0.01) * phase
    assert np.abs(H.imag).max() < 1e-9   # mirror symmetry makes it real
    return H.real


def g_of(ka):
    return 2 * np.cos(ka / 2)


thick = 100
g0 = g_of(ka0)
row_spacing = coordinates(2)[1][2]

# Window: count near-zero levels (one per edge, two edges) across the zone.
# The cut lies between the residual edge overlap and the nearest bulk level.
grid = (np.arange(60) + 0.5) * 2 * np.pi / 60
counts = np.array([np.sum(np.abs(np.linalg.eigvalsh(hamiltonian(q, thick)))
                          < 0.02) for q in grid])
inside = (grid > 2 * np.pi / 3) & (grid < 4 * np.pi / 3)
assert np.array_equal(counts, np.where(inside, 2, 0))
zone_fraction = np.mean(counts) / 2


def edge_vector(ka):
    """Near-zero eigenvector with the larger amplitude on the first edge."""
    energies, vectors = np.linalg.eigh(hamiltonian(ka, thick))
    pair = np.argsort(np.abs(energies))[:2]
    best = pair[np.argmax(np.abs(vectors[0, pair]))]
    return vectors[:, best]


# Amplitude ratio with its sign, and emptiness of sublattice B near the edge.
for ka in (ka0, 0.9 * np.pi, 1.2 * np.pi):
    vector = edge_vector(ka)
    A, B = vector[0::2], vector[1::2]
    assert np.allclose(A[1:8] / A[:7], -g_of(ka), atol=1e-6)
    assert np.abs(B[:20]).max() < 1e-7
vector0 = edge_vector(ka0)
ratio_numeric = vector0[2] / vector0[0]

# Decay length against the amplitude drop over ten rows.
xi = -(np.sqrt(3) * a / 2) / np.log(abs(g0))
depth = coordinates(thick)[1][20]
xi_numeric = -depth / np.log(abs(vector0[20] / vector0[0]))
assert abs(xi - xi_numeric) < 1e-4


def zero_energy_edge_weight(ka, eta=1e-5):
    """Weight of the zero-energy pole in the resolvent of the edge atom."""
    source = np.zeros(2 * thick, complex)
    source[0] = 1
    matrix = 1j * eta * np.eye(2 * thick) - hamiltonian(ka, thick)
    return (1j * eta * np.linalg.solve(matrix, source)[0]).real


for ka in (0.3 * np.pi, 0.6 * np.pi, ka0, np.pi, 1.2 * np.pi, 1.5 * np.pi):
    expected = max(0.0, 1 - g_of(ka) ** 2)
    assert abs(zero_energy_edge_weight(ka) - expected) < 1e-6
weight_numeric = zero_energy_edge_weight(ka0)
row_weights = (1 - g0**2) * g0 ** (2 * np.arange(5))

# Bulk gap at fixed k; the thick ribbon lies slightly above the bulk limit.
bulk_edge = t * (1 - abs(g0))
third_level = np.sort(np.abs(np.linalg.eigvalsh(hamiltonian(ka0, thick))))[2]
assert 0 < third_level - bulk_edge < 0.01

# Finite width: overlap of the two edge states.
N = rows_example
width = coordinates(N)[1][-1]
levels = np.linalg.eigvalsh(hamiltonian(ka0, N))
split_numeric = levels[N] - levels[N - 1]
split_formula = 2 * t * (1 - g0**2) * abs(g0) ** N / (1 - g0 ** (2 * N))
assert abs(split_numeric / split_formula - 1) < 1e-3


# Second neighbours: edge level measured from the Dirac point at 3 t2.
def edge_level(ka):
    shifted = np.linalg.eigvalsh(hamiltonian(ka, 60, (t, t2))) - 3 * t2
    return shifted[np.argmin(np.abs(shifted))]


shift_formula = -t2 * (1 - g0**2)
shift_numeric = edge_level(ka0)
assert abs(shift_numeric - shift_formula) < 3e-4   # higher orders in t2
step = 0.01
slope_numeric = (edge_level(ka0 + step) - edge_level(ka0 - step)) * a / (2 * step)
slope_formula = -2 * t2 * a * np.sin(ka0)
assert abs(slope_numeric - slope_formula) < 0.01

# Slope of the bulk Dirac cone from the three bond vectors.
bonds = bond * np.array([[0, 1], [np.sqrt(3) / 2, -0.5], [-np.sqrt(3) / 2, -0.5]])
corner = np.array([4 * np.pi / (3 * a), 0.0])
dk = 1e-5
cone_numeric = t * abs(np.exp(1j * bonds @ (corner + [dk, 0])).sum()) / dk
cone_formula = np.sqrt(3) / 2 * t * a
assert abs(cone_numeric / cone_formula - 1) < 1e-4


# Third neighbours: two decaying terms in place of one.
def third_neighbour_ratios(ka):
    s = t3 / t
    return np.roots([1 + 2 * s * np.cos(ka), g_of(ka), s])


H3 = hamiltonian(ka0, 30, (t, 0.0, t3))
equations_at_B = H3[1::2, 0::2][:-1]
mode = np.linalg.svd(equations_at_B)[2][-1]
assert np.abs(equations_at_B @ mode).max() < 1e-10
deep_ratio = abs(mode[13] / mode[12])
first_ratio = abs(mode[1] / mode[0])
roots0 = third_neighbour_ratios(ka0)
assert abs(deep_ratio - np.abs(roots0).max()) < 1e-5
assert abs(first_ratio - abs(roots0.sum())) < 1e-8
decays = np.array([np.abs(third_neighbour_ratios(q)).max() < 1 for q in grid])
assert np.array_equal(decays, inside)

# Repulsion in mean field, opposite moments on the two edges. The spin-down
# density is the mirror image of the spin-up density (reversed atom order).
half_zone = (np.arange(60) + 0.5) * np.pi / 60
H_stack = np.array([hamiltonian(q, N) for q in half_zone])
n_up = 0.5 + 0.1 * (-1.0) ** np.arange(2 * N)
for iteration in range(200):
    field = np.diag(U * (n_up[::-1] - 0.5))
    bands, states = np.linalg.eigh(H_stack + field)
    n_new = np.mean(np.sum(states[:, :, :N] ** 2, axis=2), axis=0)
    change = np.abs(n_new - n_up).max()
    n_up = n_new
    if change < 1e-7:
        break
assert change < 1e-6
moment = n_up - n_up[::-1]
assert moment[0] > 0.05
field = np.diag(U * (n_up[::-1] - 0.5))
levels_U = np.linalg.eigvalsh(hamiltonian(ka0, N) + field)
split_U = levels_U[N] - levels_U[N - 1]
weights_all = (1 - g0**2) * g0 ** (2 * np.arange(N))
split_U_estimate = U * np.sum(weights_all * moment[0::2])
assert abs(split_U / split_U_estimate - 1) < 0.10   # first-order estimate
gap_U = bands[:, N].min() - bands[:, N - 1].max()
thermal = boltzmann * temperature / charge

print(f"Lattice period a: {a:.2f} angstrom; bond: {bond:.3f} angstrom")
print(f"Hoppings t, t2, t3: {t:.1f}, {t2:.1f}, {t3:.1f} eV; U: {U:.1f} eV")
print(f"Example ka/pi: {ka0 / np.pi:.2f}; k: {ka0 / a:.4f} 1/angstrom")
print(f"Fraction of zone with edge state, by counting: {zone_fraction:.4f}")
print(f"g = 2cos(ka/2): {g0:.4f}")
print(f"A1/A0 from eigenvector: {ratio_numeric:.4f}")
print(f"Edge-row weight 1-g^2: {1 - g0**2:.4f}; resolvent: {weight_numeric:.4f}")
print("Weights of rows 0 to 4:", " ".join(f"{w:.4f}" for w in row_weights))
print(f"Sum of these five weights: {row_weights.sum():.4f}")
print(f"Row spacing: {row_spacing:.3f} angstrom")
print(f"Amplitude decay length: {xi:.2f} angstrom = {xi / 10:.3f} nm")
print(f"Decay length from eigenvector: {xi_numeric:.2f} angstrom")
for fraction in (0.70, 0.80, 0.90):
    gf = abs(g_of(fraction * np.pi))
    print(f"ka/pi {fraction:.2f}: |ratio| {gf:.4f}, decay length "
          f"{-row_spacing / np.log(gf):.2f} angstrom")
print(f"Nearest bulk level at this k, t(1-|g|): {bulk_edge:.4f} eV")
print(f"Same from {thick}-row ribbon: {third_level:.4f} eV")
print(f"Ribbon rows: {N}; width: {width:.1f} angstrom = {width / 10:.2f} nm")
print(f"Width splitting, diagonalized: {split_numeric:.6f} eV")
print(f"Width splitting, formula: {split_formula:.6f} eV")
print(f"t2 shift from Dirac point, diagonalized: {shift_numeric:.5f} eV")
print(f"t2 shift, formula: {shift_formula:.5f} eV")
print(f"Edge-band slope dE/dk, diagonalized: {slope_numeric:.4f} eV angstrom")
print(f"Edge-band slope, formula: {slope_formula:.4f} eV angstrom")
print(f"Dirac-cone slope: {cone_formula:.3f} eV angstrom")
print(f"Edge slope / cone slope: {abs(slope_formula) / cone_formula:.4f}")
print(f"With t3, |A1/A0|: {first_ratio:.4f}; deep |ratio|: {deep_ratio:.4f}")
print("With t3, the two ratios:", " ".join(f"{r:.4f}" for r in np.sort(roots0)))
print(f"Mean-field edge moment: {moment[0]:.4f} Bohr magnetons")
print(f"Repulsion splitting at this k, diagonalized: {split_U:.4f} eV")
print(f"Repulsion splitting, first-order estimate: {split_U_estimate:.4f} eV")
print(f"Mean-field ribbon gap on the k grid: {gap_U:.4f} eV")
print(f"Thermal energy at {temperature:.0f} K: {thermal:.4f} eV")
print("PASS")
```

It prints:

```
Lattice period a: 2.46 angstrom; bond: 1.420 angstrom
Hoppings t, t2, t3: 2.7, 0.1, 0.2 eV; U: 3.0 eV
Example ka/pi: 0.75; k: 0.9578 1/angstrom
Fraction of zone with edge state, by counting: 0.3333
g = 2cos(ka/2): 0.7654
A1/A0 from eigenvector: -0.7654
Edge-row weight 1-g^2: 0.4142; resolvent: 0.4142
Weights of rows 0 to 4: 0.4142 0.2426 0.1421 0.0833 0.0488
Sum of these five weights: 0.9310
Row spacing: 2.130 angstrom
Amplitude decay length: 7.97 angstrom = 0.797 nm
Decay length from eigenvector: 7.97 angstrom
ka/pi 0.70: |ratio| 0.9080, decay length 22.07 angstrom
ka/pi 0.80: |ratio| 0.6180, decay length 4.43 angstrom
ka/pi 0.90: |ratio| 0.3129, decay length 1.83 angstrom
Nearest bulk level at this k, t(1-|g|): 0.6335 eV
Same from 100-row ribbon: 0.6381 eV
Ribbon rows: 24; width: 49.7 angstrom = 4.97 nm
Width splitting, diagonalized: 0.003652 eV
Width splitting, formula: 0.003652 eV
t2 shift from Dirac point, diagonalized: -0.04142 eV
t2 shift, formula: -0.04142 eV
Edge-band slope dE/dk, diagonalized: -0.3479 eV angstrom
Edge-band slope, formula: -0.3479 eV angstrom
Dirac-cone slope: 5.752 eV angstrom
Edge slope / cone slope: 0.0605
With t3, |A1/A0|: 0.8549; deep |ratio|: 0.7437
With t3, the two ratios: -0.7437 -0.1113
Mean-field edge moment: 0.2854 Bohr magnetons
Repulsion splitting at this k, diagonalized: 0.4130 eV
Repulsion splitting, first-order estimate: 0.4203 eV
Mean-field ribbon gap on the k grid: 0.2170 eV
Thermal energy at 378 K: 0.0326 eV
PASS
```
